# Zero net flow between rarefied vessels at different temperatures: a program that tests the result

```python
"""
Result under test: two vessels with the same rarefied gas, joined by a small thin
aperture, have zero net particle flow when p_cold/p_hot = sqrt(T_cold/T_hot).
Symbols: p pressure, T temperature, m molecular mass, k Boltzmann constant,
flux = molecules crossing unit area per unit time in one direction.
Conditions: mean free path >> aperture diameter, aperture area << wall area,
walls that thermalise the molecules. SI units unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k = const.k


def velocity_integral(p, T, m, energy_power=0):
    """One-way flux of (kinetic energy)**energy_power, from the Maxwell distribution."""
    density = p / (k * T)
    width = np.sqrt(2 * k * T / m)
    norm = (m / (2 * np.pi * k * T)) ** 1.5

    def radial(v):
        return v**3 * norm * np.exp(-(v / width) ** 2) * (0.5 * m * v**2) ** energy_power

    speed_part = quad(radial, 0, 12 * width, epsabs=0, epsrel=1e-10, limit=200)[0]
    angle_part = quad(lambda a: np.cos(a) * np.sin(a), 0, np.pi / 2)[0]
    return density * 2 * np.pi * angle_part * speed_part


def flux_formula(p, T, m):
    return p / np.sqrt(2 * np.pi * m * k * T)


def mean_speed(T, m):
    return np.sqrt(8 * k * T / (np.pi * m))


# Model parameters
m = 30 * const.atomic_mass
collision_diameter = 0.4e-9
T_cold, T_hot = 300.0, 1200.0
p_start = 0.12
side = 0.1
volume = side**3
aperture_diameter = 1e-3
area = np.pi * aperture_diameter**2 / 4

# Flux and mean energy of crossing molecules against velocity-space quadrature
for T in (T_cold, T_hot):
    number_flux = velocity_integral(p_start, T, m)
    energy_flux = velocity_integral(p_start, T, m, 1)
    assert abs(number_flux / flux_formula(p_start, T, m) - 1) < 1e-8
    assert abs(number_flux / (p_start / (k * T) * mean_speed(T, m) / 4) - 1) < 1e-8
    assert abs(energy_flux / number_flux / (2 * k * T) - 1) < 1e-8


# Pressure ratio of zero net flow, found as a root of the quadrature balance
def balance_ratio(T1, T2, mass):
    def net(p1):
        return velocity_integral(p1, T1, mass) / velocity_integral(1.0, T2, mass) - 1
    return brentq(net, 1e-3, 10.0)


roots = {}
for T2 in (400.0, 600.0, 1200.0):
    for mass in (m, 5 * m):
        roots[T2, mass] = balance_ratio(T_cold, T2, mass)
        assert abs(roots[T2, mass] / np.sqrt(T_cold / T2) - 1) < 1e-7

# Relaxation of closed vessels that start at equal pressure
ratio = np.sqrt(T_cold / T_hot)
v_cold, v_hot = mean_speed(T_cold, m), mean_speed(T_hot, m)
tau = 1 / (area / 4 * (v_cold + v_hot) / volume)
p_hot_end = p_start * (1 / T_cold + 1 / T_hot) / (ratio / T_cold + 1 / T_hot)
p_cold_end = ratio * p_hot_end
N_cold0 = p_start * volume / (k * T_cold)
N_hot0 = p_start * volume / (k * T_hot)
N_total = N_cold0 + N_hot0
coef_cold = velocity_integral(1.0, T_cold, m)
coef_hot = velocity_integral(1.0, T_hot, m)


def pressures(fraction_cold):
    return (fraction_cold * N_total * k * T_cold / volume,
            (1 - fraction_cold) * N_total * k * T_hot / volume)


def rate(t, y):
    p1, p2 = pressures(y[0])
    return [-area * (coef_cold * p1 - coef_hot * p2) / N_total]


solution = solve_ivp(rate, (0, 20 * tau), [N_cold0 / N_total],
                     t_eval=[tau, 3 * tau, 20 * tau], rtol=1e-9, atol=1e-12)
assert solution.success
for t, fraction in zip(solution.t, solution.y[0]):
    p1, p2 = pressures(fraction)
    decay = np.exp(-t / tau)
    assert abs(p1 / (p_cold_end + (p_start - p_cold_end) * decay) - 1) < 1e-6
    assert abs(p2 / (p_hot_end + (p_start - p_hot_end) * decay) - 1) < 1e-6
p_cold_tau, p_hot_tau = pressures(solution.y[0][0])

# Collisionless particles in two unit cubes with diffuse thermal walls.
# Here m = k = 1 and temperature is in units of T_cold. Room 0 is cold, room 1 hot.
rng = np.random.default_rng(7)
n_part, n_burn, n_steps, hole_side = 20000, 400, 1400, 0.2
room_T = np.array([1.0, T_hot / T_cold])
rows = np.arange(n_part)
pos = rng.random((n_part, 3))
vel = rng.normal(size=(n_part, 3))
room = np.zeros(n_part, dtype=int)
residence, impulse = np.zeros(2), np.zeros(2)
crossings, crossing_energy = np.zeros(2), np.zeros(2)
for step in range(n_steps):
    target = (vel > 0).astype(float)
    times = (target - pos) / vel
    axis = np.argmin(times, axis=1)
    dt = times[rows, axis]
    pos = np.clip(pos + vel * dt[:, None], 0, 1)
    wall = target[rows, axis]
    pos[rows, axis] = wall
    through = ((axis == 0) & (wall == 1 - room)
               & (np.abs(pos[:, 1] - 0.5) < hole_side / 2)
               & (np.abs(pos[:, 2] - 0.5) < hole_side / 2))
    hit = ~through
    # flux-weighted thermal emission from the wall that was hit
    scale = np.sqrt(room_T[room])
    new_vel = rng.normal(size=(n_part, 3)) * scale[:, None]
    normal_out = scale * np.sqrt(2 * rng.exponential(size=n_part))
    new_vel[rows, axis] = normal_out * (1 - 2 * wall)
    if step >= n_burn:
        residence += np.bincount(room, weights=dt, minlength=2)
        kick = (np.abs(vel[rows, axis]) + normal_out) * hit
        impulse += np.bincount(room, weights=kick, minlength=2)
        energy = 0.5 * np.sum(vel**2, axis=1) * through
        crossings += np.bincount(room, weights=through.astype(float), minlength=2)
        crossing_energy += np.bincount(room, weights=energy, minlength=2)
    vel[hit] = new_vel[hit]
    pos[through, 0] = 1 - wall[through]
    room[through] = 1 - room[through]

sim_pressure_ratio = impulse[0] / impulse[1]
sim_density_ratio = residence[0] / residence[1]
sim_energy = crossing_energy / crossings / room_T
# 4 per cent covers the finite hole (about 1 per cent) and sampling noise
assert abs(sim_pressure_ratio / ratio - 1) < 0.04
assert abs(sim_density_ratio * ratio - 1) < 0.04
# sampling noise of the mean crossing energy is about 0.3 per cent
assert np.all(np.abs(sim_energy / 2 - 1) < 0.015)

# Mean relative speed over mean speed, which enters the mean free path
va, vb = rng.normal(size=(2, 400000, 3))
relative_factor = (np.linalg.norm(va - vb, axis=1).mean()
                   / np.linalg.norm(va, axis=1).mean())
assert abs(relative_factor / np.sqrt(2) - 1) < 0.005


def free_path(p, T):
    return k * T / (np.sqrt(2) * np.pi * collision_diameter**2 * p)


paths = [free_path(p_start, T_cold), free_path(p_start, T_hot),
         free_path(p_cold_end, T_cold), free_path(p_hot_end, T_hot)]
assert min(paths) > 20 * aperture_diameter

# Worked example
out_cold = area * flux_formula(p_start, T_cold, m)
out_hot = area * flux_formula(p_start, T_hot, m)
end_flow = area * flux_formula(p_cold_end, T_cold, m)
heat_formula = 2 * k * (T_hot - T_cold) * end_flow
heat_quadrature = area * (velocity_integral(p_hot_end, T_hot, m, 1)
                          - velocity_integral(p_cold_end, T_cold, m, 1))
assert abs(heat_quadrature / heat_formula - 1) < 1e-7

print(f"molecular mass: {m / const.atomic_mass:.1f} u = {m:.4e} kg")
print(f"collision diameter: {collision_diameter * 1e9:.2f} nm")
print(f"temperatures cold, hot: {T_cold:.0f}, {T_hot:.0f} K")
print(f"volume of each vessel: {volume * 1e3:.3f} litre")
print(f"aperture diameter: {aperture_diameter * 1e3:.2f} mm")
print(f"aperture area: {area * 1e6:.4f} mm^2")
print(f"aperture area / wall area of one vessel: {area / (6 * side**2):.3e}")
print(f"starting pressure in both: {p_start:.3f} Pa")
print(f"mean speed cold, hot: {v_cold:.1f}, {v_hot:.1f} m/s")
print(f"vessel side / mean speed, cold: {side / v_cold * 1e3:.3f} ms")
print(f"mean free path at start cold, hot: {paths[0]*1e3:.1f}, {paths[1]*1e3:.1f} mm")
print(f"mean free path at end cold, hot: {paths[2]*1e3:.1f}, {paths[3]*1e3:.1f} mm")
print(f"smallest mean free path / aperture diameter: {min(paths)/aperture_diameter:.1f}")
print(f"start, flow cold to hot: {out_cold:.4e} 1/s")
print(f"start, flow hot to cold: {out_hot:.4e} 1/s")
print(f"start, net flow cold to hot: {out_cold - out_hot:.4e} 1/s")
for T2 in (400.0, 600.0, 1200.0):
    print(f"zero-flow p_cold/p_hot, 300 K and {T2:.0f} K, from root: {roots[T2, m]:.5f}")
print(f"relaxation time: {tau:.3f} s")
print(f"pressures after one relaxation time cold, hot: {p_cold_tau:.4f}, {p_hot_tau:.4f} Pa")
print(f"final pressures cold, hot: {p_cold_end:.4f}, {p_hot_end:.4f} Pa")
print(f"final pressures cold, hot: {p_cold_end*1e-2:.3e}, {p_hot_end*1e-2:.3e} mbar")
print(f"final density cold: {p_cold_end / (k * T_cold):.4e} 1/m^3")
print(f"final density hot: {p_hot_end / (k * T_hot):.4e} 1/m^3")
print(f"final flow in each direction: {end_flow:.4e} 1/s")
print(f"final translational energy flow carried by the gas, hot to cold (without radiation): {heat_formula * 1e6:.2f} microwatt")
print(f"simulation, hole area / wall area of one cube: {hole_side**2 / 6:.4f}")
print(f"simulation, p_cold/p_hot: {sim_pressure_ratio:.3f}")
print(f"simulation, n_cold/n_hot: {sim_density_ratio:.3f}")
print(f"simulation, crossing energy / kT cold, hot: {sim_energy[0]:.3f}, {sim_energy[1]:.3f}")
print(f"sampled mean relative speed / mean speed: {relative_factor:.4f}")
print("success")
```

Output:

```
molecular mass: 30.0 u = 4.9816e-26 kg
collision diameter: 0.40 nm
temperatures cold, hot: 300, 1200 K
volume of each vessel: 1.000 litre
aperture diameter: 1.00 mm
aperture area: 0.7854 mm^2
aperture area / wall area of one vessel: 1.309e-05
starting pressure in both: 0.120 Pa
mean speed cold, hot: 460.1, 920.3 m/s
vessel side / mean speed, cold: 0.217 ms
mean free path at start cold, hot: 48.6, 194.2 mm
mean free path at end cold, hot: 58.3, 116.5 mm
smallest mean free path / aperture diameter: 48.6
start, flow cold to hot: 2.6175e+15 1/s
start, flow hot to cold: 1.3088e+15 1/s
start, net flow cold to hot: 1.3088e+15 1/s
zero-flow p_cold/p_hot, 300 K and 400 K, from root: 0.86603
zero-flow p_cold/p_hot, 300 K and 600 K, from root: 0.70711
zero-flow p_cold/p_hot, 300 K and 1200 K, from root: 0.50000
relaxation time: 3.689 s
pressures after one relaxation time cold, hot: 0.1074, 0.1706 Pa
final pressures cold, hot: 0.1000, 0.2000 Pa
final pressures cold, hot: 1.000e-03, 2.000e-03 mbar
final density cold: 2.4143e+19 1/m^3
final density hot: 1.2072e+19 1/m^3
final flow in each direction: 2.1813e+15 1/s
final translational energy flow carried by the gas, hot to cold (without radiation): 54.21 microwatt
simulation, hole area / wall area of one cube: 0.0067
simulation, p_cold/p_hot: 0.504
simulation, n_cold/n_hot: 1.981
simulation, crossing energy / kT cold, hot: 1.997, 1.994
sampled mean relative speed / mean speed: 1.4122
success
```
